\section*{Why an interstitial impurity can out-yield random incidence in axial channelling}

\section{The question}

A crystal containing a few implanted impurity atoms is analysed by backscattering. When the ion beam is turned from a random direction into a crystal axis, the host signal collapses, because the atomic rows steer the ions away from themselves. An impurity on a lattice site is hidden in the same way. One might expect an impurity between the rows to be merely exposed, with the yield it has under random incidence. Can it give more, and if so, how much?

The comparison is between the same impurity under aligned and random incidence, with the same number of ions. Backscattering needs a close encounter, so the yield is proportional to the ion flux at the impurity. Let $F(\mathbf r)$ be the flux at transverse position $\mathbf r$, divided by its value for random incidence. Channelling moves ions sideways but creates none, so $F$ averages to 1 over the transverse area. A deficit near the rows must be balanced by an excess elsewhere, and the question becomes where that excess goes.

\section{Transverse motion}

An ion of charge number $Z_1$, mass $M$ and energy $E$ moves at a small angle to rows of atoms with spacing $d$. It passes many atoms while its transverse position hardly changes, so it feels the potential averaged along the row. Write $e^2$ for $e^2/4\pi\varepsilon_0$ and take the screened atomic potential
\begin{equation}
V(R)=\frac{Z_1Z_2e^2}{R}\sum_i\alpha_i e^{-\kappa_iR},\qquad \kappa_i=\frac{\beta_i}{a_s},
\end{equation}
with Moli\`ere's coefficients $\alpha=(0.10,0.55,0.35)$, $\beta=(6,1.2,0.3)$ and $a_s=0.8853\,a_0Z_2^{-1/3}$, where $a_0$ is the Bohr radius. With $z=r\sinh t$, $dz/\sqrt{r^2+z^2}=dt$, and the average over one row is
\begin{align}
U_1(r)&=\frac1d\int_{-\infty}^{\infty}V\!\left(\sqrt{r^2+z^2}\right)dz
=\frac{Z_1Z_2e^2}{d}\sum_i\alpha_i\int_{-\infty}^{\infty}e^{-\kappa_ir\cosh t}\,dt\nonumber\\
&=\frac{2Z_1Z_2e^2}{d}\sum_i\alpha_iK_0(\kappa_ir).
\end{align}
Since $(\kappa^2-\nabla^2)K_0(\kappa r)=2\pi\delta(\mathbf r)$, the Fourier transform of $K_0(\kappa r)$ is $2\pi/(G^2+\kappa^2)$. Thermal vibration of rms amplitude $u$ per axis multiplies it by $e^{-G^2u^2/2}$. For rows $j$ at $\mathbf R_j$ in a cell of area $A_c$, the total potential $U=\sum_{\mathbf G}U_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ therefore has
\begin{equation}
U_{\mathbf G}=\frac{4\pi Z_1e^2}{dA_c}\,e^{-G^2u^2/2}\sum_jZ_je^{-i\mathbf G\cdot\mathbf R_j}\sum_i\frac{\alpha_i}{G^2+\kappa_{ij}^2}.
\end{equation}

The transverse equation of motion is $M\,d^2\mathbf r/dt^2=-\nabla U$. With depth $z=vt$ and $Mv^2=2E$ it becomes
\begin{equation}
2E\,\mathbf r''=-\nabla U .
\end{equation}
Taking the scalar product with $\mathbf r'=\boldsymbol\theta$ gives $(E\theta^2+U)'=0$. The transverse energy $E_\perp=E\theta^2+U$ is conserved as long as energy loss and collisions with electrons are neglected.

\section{From equilibrium to the flux}

Suppose that the ions of a given $E_\perp$ have spread evenly over the phase space open to them. This is transverse statistical equilibrium, an assumption examined below. Their density in position is then proportional to
\begin{equation}
\int d^2p\;\delta\!\left(E_\perp-\frac{p^2}{2M}-U\right)
=2\pi M\int_0^\infty dw\;\delta(E_\perp-U-w)=2\pi M\,\Theta(E_\perp-U),
\end{equation}
where $w=p^2/2M$ and $d^2p=2\pi p\,dp=2\pi M\,dw$. In two dimensions the result does not depend on how far $E_\perp$ lies above $U$. An ion is equally likely to be anywhere in its accessible area.

Let $A_0$ be the transverse area per channel and $\mathcal A(\epsilon)$ the part of it where $U<\epsilon$. All channels are equivalent. An ion of energy $E_\perp$ has density $\Theta(E_\perp-U)/\mathcal A(E_\perp)$, against $1/A_0$ for random incidence, so
\begin{equation}
F(\mathbf r)=A_0\left\langle\frac{\Theta(E_\perp-U(\mathbf r))}{\mathcal A(E_\perp)}\right\rangle ,
\label{general}
\end{equation}
averaged over the entering beam. A beam parallel to the axis enters uniformly, with weight $d^2r'/A_0$ and $E_\perp=U(\mathbf r')$. Slice the entry plane along the contours of $U$: the strip between neighbouring contours has area $dA'$, and an ion entering there has accessible area $A'$. Only strips outside the contour through $\mathbf r$ contribute. With $A(\mathbf r)=\mathcal A(U(\mathbf r))$,
\begin{equation}
F(\mathbf r)=\int_{A(\mathbf r)}^{A_0}\frac{dA'}{A'}=\ln\frac{A_0}{A(\mathbf r)} .
\label{log}
\end{equation}

Every ion can reach the potential minimum, whereas the ground near a row is open only to ions that entered near a row. This asymmetry is the flux peak. The potential fixes the shape of the contours, but the height depends on the enclosed area alone. In this limit neither the ion energy nor $Z_1$ matters, since with a screening length independent of $Z_1$, as taken here, changing $Z_1$ only rescales $U$.

With $s=A/A_0$, the mean flux over the innermost fraction $s$ is
\begin{equation}
\frac1s\int_0^s(-\ln\sigma)\,d\sigma=\frac1s\Big[\sigma-\sigma\ln\sigma\Big]_0^s=1+\ln\frac1s .
\end{equation}
For $s=1$ this is 1, as conservation requires. The flux exceeds random where $\ln(1/s)>1$, that is, where
\begin{equation}
A(\mathbf r)<A_0/e .
\end{equation}
An interstitial impurity therefore out-yields random incidence if it projects into the innermost 37\% of the area. Being interstitial is not enough.

At a row the opposite limit applies. If discs of radius $r$ around the two rows belonging to each channel are excluded, $A=A_0-2\pi r^2$ and $F\simeq2\pi r^2/A_0$. A vibrating atom has $\langle r^2\rangle=2u^2$, so its yield is about $4\pi u^2/A_0$.

\section{What limits the peak}

Equation~(\ref{log}) diverges at the minimum, though integrably. Two effects make the yield finite.

\emph{Vibration of the impurity.} Near the minimum take round contours, $A=\pi r^2$. For rms displacement $u$ per axis, $w=r^2/2u^2$ has the distribution $e^{-w}dw$. Since $\int_0^\infty e^{-w}\ln w\,dw=-\gamma$, with $\gamma=0.577$,
\begin{equation}
\langle F\rangle=\left\langle\ln\frac{A_0}{2\pi u^2w}\right\rangle=\ln\frac{A_0}{2\pi u^2}+\gamma .
\label{vib}
\end{equation}

\emph{Beam divergence.} An ion entering at angle $\psi$ has $E_\perp=U(\mathbf r')+\eta$ with $\eta=E\psi^2$. Measure $U$ from its minimum. There $U=\frac12\mathbf r\cdot H\mathbf r$, and the contour $U=\epsilon$ is an ellipse with semi-axes $\sqrt{2\epsilon/h_1}$ and $\sqrt{2\epsilon/h_2}$, where $h_{1,2}$ are the eigenvalues of $H$. Hence $\mathcal A(\epsilon)=c\,\epsilon$ with $c=2\pi/\sqrt{\det H}$. Divide the integral for the central flux at an area $A_1$ that is inside the harmonic region but much larger than $c\eta$. Inside, $\mathcal A(U+\eta)=A'+c\eta$; outside, $\eta$ is negligible:
\begin{equation}
F_0\simeq\int_0^{A_1}\frac{dA'}{A'+c\eta}+\int_{A_1}^{A_0}\frac{dA'}{A'}
=\ln\frac{A_1+c\eta}{c\eta}+\ln\frac{A_0}{A_1}\simeq\ln\frac{A_0}{c\eta}.
\end{equation}
For a Gaussian beam of rms angle $\sigma$ per axis, $\eta$ is exponentially distributed with mean $\varepsilon=2E\sigma^2$. The average used above then gives, for small $\varepsilon$,
\begin{equation}
F_0\simeq\ln\frac{A_0\sqrt{\det H}}{2\pi\varepsilon}+\gamma .
\label{beam}
\end{equation}
At fixed divergence, halving the ion energy raises this peak by $\ln2\approx0.7$. The yield of a vibrating impurity rises less, by about 0.5 in the example below.

\section{Helium in gallium arsenide}

Consider 2 MeV He along $\langle110\rangle$ of GaAs, with lattice constant $a=0.565$ nm, $u=0.009$ nm for host and impurity, and $\sigma=0.02^\circ$. The last three are rough typical values. A crystal point $(x,y,z)$, in units of $a$, projects along $[110]$ to fractional coordinates $(x-y,\,z)$ in a cell of sides $a/\sqrt2$ and $a$. Ga rows lie at $(0,0)$ and $(\frac12,\frac12)$, As rows at $(0,\frac14)$ and $(\frac12,\frac34)$. The cell holds two channels, so
\begin{equation}
A_0=\frac{a^2}{2\sqrt2}=0.1129\ \mathrm{nm}^2 .
\end{equation}
The potential minimum is at $(0,\frac58)$ and its equivalent.

The tetrahedral sites $(\frac12,\frac12,\frac12)$ and $(\frac34,\frac34,\frac34)$ project to $(0,\frac12)$ and $(0,\frac34)$, each $a/8=0.07$ nm from mid-channel. There $U$ is 3.9 eV above its minimum and $A/A_0=0.123$, so (\ref{log}) gives $F=\ln(1/0.123)=2.1$. A hexagonal site lies midway between two tetrahedral ones. Half of its orientations project to mid-channel; the others fall between rows, where $A/A_0=0.417$ and $F=0.87$, below random.

For an impurity at mid-channel and a parallel beam, (\ref{vib}) gives
\begin{equation}
\ln\frac{0.1129}{2\pi(0.009)^2}+0.577=5.40+0.58=5.98,
\end{equation}
against 5.96 with the computed contours. The beam divergence has
\begin{equation}
\varepsilon=2(2\times10^6\ \mathrm{eV})(3.49\times10^{-4})^2=0.49\ \mathrm{eV}.
\end{equation}
Equation~(\ref{beam}) then gives a peak flux of 4.65; the average (\ref{general}), without the small-$\varepsilon$ approximation, gives 4.73. Both limits together leave a mid-channel yield of 4.5. This value depends on the screening assumed. With the Firsov length $0.8853\,a_0(Z_1^{1/2}+Z_2^{1/2})^{-2/3}$ it becomes 4.2, and with the universal (Ziegler--Biersack--Littmark) screening function 3.8. The tetrahedral site then lies 2.6 or 1.7 eV above the minimum instead of 3.9 eV, but its area fraction stays between 0.12 and 0.13 and its yield near 2.1.

A substitutional atom should yield about $4\pi u^2/A_0=0.009$. The computed equilibrium values are 0.010 for Ga sites and 0.008 for As sites.

\section{Is equilibrium reached?}

Conservation of $E_\perp$ does not by itself spread ions over their accessible area. Ions were therefore followed through the same potential. In one set, each ion had a one-in-four chance every 10 nm of having its transverse direction turned at random, at unchanged $E_\perp$. For a parallel beam of 6000 ions, averaged over depths of 800 to 2000 nm, the mean flux in the innermost 2\%, 10\% and 37\% of the area was 4.93, 3.31 and 2.00. The law $1+\ln(1/s)$ gives 4.91, 3.30 and 2.00. Once directions are mixed, equilibrium follows.

A smooth channel supplies such mixing only in part. Most ions that enter in the outer part of the area, beyond $A/A_0\approx0.4$, move chaotically among the rows, and those entering beyond about 0.7 reach their equilibrium share of the centre unaided. Ions that enter farther inside follow regular paths and need not cover their accessible area evenly. The yields below compare equilibrium with 10\,000 trajectories averaged over 200 to 600 nm, first in the smooth potential and then with scattering by electrons. Beam divergence and vibration are the same in all columns. The mid-channel and tetrahedral trajectory values carry a sampling scatter of about 0.05.

\begin{center}
\begin{tabular}{lccc}
Impurity site & Equil. & Smooth & Scattered\\
\hline
Hexagonal, mid-channel & 4.50 & 5.30 & 3.57\\
Tetrahedral & 2.13 & 1.92 & 2.01\\
Hexagonal, between rows & 0.88 & 0.84 & 0.84\\
Substitutional & 0.01 & 0.01 & 0.01
\end{tabular}
\end{center}

The smooth channel over-fills its centre. An idealised round well shows how this can happen. An ion released at rest there has no angular momentum, so it swings through the centre on a straight line instead of covering its disc. The real well is clearly elliptical, with curvatures that differ by a factor of 1.7 between its two axes, so paths there do not stay straight. The round well illustrates how a lack of mixing can favour the centre, but it does not account for the size of the excess. In the idealised well the ions near the minimum also arrive together. From $2E\mathbf r''=-h\mathbf r$ they first cross the centre at depth $(\pi/2)\sqrt{2E/h}$. The value 4.65 from (\ref{beam}) implies $\sqrt{\det H}=(2\pi\varepsilon/A_0)e^{4.65-\gamma}\approx1.6\times10^3$ eV/nm$^2$. Using this geometric mean for $h$ puts the first focus near 79 nm; the two axes separately give 69 and 90 nm. This is only a guide. In the smooth potential the mid-channel yield peaks somewhat earlier, at about 11 between 55 and 70 nm, and averages 8.7 between 60 and 110 nm, nearly twice the equilibrium value. The depth also depends on the screening: the harmonic estimate moves to 99 nm with the Firsov length and to 127 nm with the universal function. A thin impurity layer at such a depth cannot be read with the equilibrium formula.

\section{Dechannelling by electrons}

Collisions with electrons raise $E_\perp$. In the ion's frame an electron of mass $m$ arrives with speed $v$ and impact parameter $b$, and is deflected by $\chi$, where $\tan(\chi/2)=b_0/b$ and $b_0=Z_1e^2/mv^2$. The energy transfer in the laboratory is $T=T_m\sin^2(\chi/2)$ with $T_m=2mv^2$, and the transverse momentum transfer obeys
\begin{equation}
q_\perp^2=m^2v^2\sin^2\chi=2mT\left(1-\frac{T}{T_m}\right).
\end{equation}
The term linear in $\mathbf q_\perp$ averages to zero, so the mean gain in $E_\perp$ is $q_\perp^2/2M$. From $b^2=b_0^2(T_m/T-1)$ the cross-section is $d\sigma=\pi b_0^2T_m\,dT/T^2=(2\pi Z_1^2e^4/mv^2)\,dT/T^2$. For electron density $n$ and transfers above a threshold $T_0$,
\begin{align}
\frac{d\langle E_\perp\rangle}{dz}
&=n\frac mM\,\frac{2\pi Z_1^2e^4}{mv^2}\int_{T_0}^{T_m}\frac{dT}{T}\left(1-\frac T{T_m}\right)\nonumber\\
&=n\frac mM\,\frac{2\pi Z_1^2e^4}{mv^2}\left[\ln\frac{T_m}{T_0}-1+\frac{T_0}{T_m}\right].
\end{align}
Spreading the valence electrons uniformly gives $n=177$ nm$^{-3}$. With $T_0$ at their plasmon energy, 15.6 eV, the rate is 0.0076 eV/nm, or 3.0 eV by a depth of 400 nm. That is six times the energy from beam divergence, and it lowers the mid-channel yield from 5.3 to 3.6. The tetrahedral yield changes little, from 1.92 to 2.01. Ions that entered inside its 3.9 eV contour can now climb to it, which counteracts the dilution, and scattering also mixes directions, which favours the equilibrium value of 2.13. The calculation does not separate these effects. The rate is an estimate, since the electron density varies across the channel, and core electrons and transfers below $T_0$ are omitted. The Moli\`ere screening itself implies only about 90 electrons per nm$^3$ at mid-channel, half the uniform value. The scattered mid-channel yield depends on this rate and is an estimate too: it is about 4.0 at half the rate and 3.0 at twice the rate, while the tetrahedral yield stays at 2.0.

Tilting the beam by $\psi$ adds $E\psi^2$ to every ion. In equilibrium, for an otherwise parallel beam, the mid-channel yield falls from 5.96 to 3.15 at $0.05^\circ$, 2.06 at $0.10^\circ$ and 1.35 at $0.20^\circ$. More than half the excess over random has gone by $0.05^\circ$, while the characteristic string angle $\sqrt{2Z_1Z_2e^2/Ed}$ is $0.87^\circ$ for $Z_2=32$. A maximum narrower than the string angle does not by itself identify mid-channel, because the equilibrium tetrahedral yield also falls, from 2.1 without tilt to 1.35 at $0.20^\circ$. The difference lies at the smallest tilts: by $0.05^\circ$ the mid-channel yield has dropped steeply, while the tetrahedral one has hardly changed. Electron scattering softens this contrast, since by 400 nm it has added more transverse energy than a tilt of $0.05^\circ$ does.

\section{Reading a measured yield}

To use these yields, the impurity signal must be separable from that of the host. The calculation also assumes a perfect crystal, which implantation can damage. If damage sends a fraction $f$ of the ions into random motion, the yield becomes $(1-f)F+f$. For $f=0.2$ the scattered mid-channel value drops from 3.6 to 3.1, and the tetrahedral one from 2.0 to 1.8. A surface oxide or lattice distortion around the impurity changes the values further and is not included.

Two smaller omissions can be sized. The valence electrons take about 3\% of the ion energy by 400 nm. As the Rutherford cross-section varies as $E^{-2}$, this alone raises the yield by about 6\%; the correction to the ratio is set by the difference in loss between aligned and random ions. Also, 1.8\% of the ions enter within $2u$ of a row, where separate atoms scatter them and the continuum picture is poor. If they spread uniformly they add up to 0.018 to each yield. This is minor for an interstitial, but it could raise the substitutional yield to two or three hundredths.

If impurities occupy several sites, the yields add in proportion. With a fraction $g$ on tetrahedral sites and the rest substitutional, the scattered values give $2.01g+0.01(1-g)$, which exceeds 1 only for $g>0.99/2.00\approx0.5$. A yield below random therefore does not exclude interstitials. A second axis helps: along $[001]$ the site $(\frac12,\frac12,\frac12)$ lies behind the Ga atom at $(\frac12,\frac12,0)$, and $(\frac34,\frac34,\frac34)$ behind the As atom at $(\frac34,\frac34,\frac14)$. A tetrahedral impurity is thus exposed along $\langle110\rangle$ and hidden along $\langle100\rangle$, whereas randomly displaced atoms would yield about 1 along both. The numerical output lists the values for each site separately.

\section*{Values computed for the example and the checks}
\begin{verbatim}
ion energy 2.0 MeV; lattice constant 0.565 nm (rough)
rms vibration per axis 0.009 nm; beam spread 0.02 deg (rough)
string atom spacing 0.3995 nm; area per channel 0.1129 nm^2
screening lengths Ga, As: 0.01491, 0.01461 nm
potential minimum 7.96 eV; maximum 476.3 eV
hexagonal, mid-channel: U-Umin 0.000 eV, A/A0 0.0000
hexagonal, between strings: U-Umin 14.922 eV, A/A0 0.4174
tetrahedral, As neighbours: U-Umin 3.950 eV, A/A0 0.1234
tetrahedral, Ga neighbours: U-Umin 3.917 eV, A/A0 0.1226
share of hexagonal orientations at mid-channel 0.50
Mean flux in innermost area fraction: law, randomised trajectories
  fraction 0.020: 4.912, 4.934
  fraction 0.100: 3.303, 3.310
  fraction 0.368: 2.000, 2.001
mean transverse energy from beam spread 0.487 eV
mid-channel yield, parallel beam: vibration formula 5.98, numeric 5.96
peak flux at potential minimum, spread beam: formula 4.65, numeric 4.73
area fraction with flux above random: parallel 0.368, spread beam 0.376
Yields relative to random: parallel eq., spread eq., randomised traj.,
  then 200-600 nm smooth traj., 200-600 nm with electron scattering
  hexagonal, mid-channel: 5.960, 4.497, 4.475, 5.297, 3.572
  hexagonal, between strings: 0.848, 0.876, 0.852, 0.843, 0.841
  tetrahedral, As neighbours: 2.092, 2.122, 2.128, 1.915, 2.008
  tetrahedral, Ga neighbours: 2.100, 2.130, 2.143, 1.931, 2.015
  substitutional, Ga: 0.010, 0.010, 0.010, 0.014, 0.014
  substitutional, As: 0.008, 0.008, 0.008, 0.011, 0.012
hexagonal orientation average, spread eq. 2.69, with scattering 2.21
mid-channel yield at first focus, 60-110 nm: smooth 8.73, with scattering 7.11
Tilt of a parallel beam: added energy, mid-channel and As-tetrahedral yield
  0.05 deg: 1.52 eV, 3.15, 2.19
  0.10 deg: 6.09 eV, 2.06, 2.04
  0.20 deg: 24.37 eV, 1.35, 1.35
  0.40 deg: 97.48 eV, 1.07, 1.07
characteristic string angle for mean Z = 32: 0.87 deg
valence electrons 177 per nm^3; plasmon energy 15.6 eV
transverse heating 0.00755 eV/nm; gain by 400 nm 3.02 eV
valence stopping 143 eV/nm; loss by 400 nm 2.9 percent of ion energy
ions entering within two vibration amplitudes of a string: 1.8 percent
\end{verbatim}
